# Exchange Contribution to the Spin Gap at Filling One: test program

```python
# Result under test: in a strictly 2D single-valley layer with the lowest
# Landau level filled by one spin, the exchange part of the gap
# E(N+1)+E(N-1)-2E(N) (reversed spin added, majority spin removed) is
# sqrt(pi/2) * E_C, with E_C = e^2/(4 pi eps0 eps l), l = sqrt(hbar/(e B)).
# Model units: length l, energy E_C.  D, X, C below are direct, exchange and
# spin-coherence integrals between disc orbitals of angular momentum m.
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import dblquad
from scipy.optimize import minimize
from scipy.special import gammaln, j0

ideal = np.sqrt(np.pi / 2)


def nodes(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


def orbital(m, z):
    norm = np.exp(-0.5 * (np.log(2 * np.pi) + m * np.log(2) + gammaln(m + 1)))
    return norm * z**m * np.exp(-abs(z)**2 / 4)


# --- Fock operator applied to orbitals, projector summed orbital by orbital
s, ws = nodes(0, 10, 100)
phi = 2 * np.pi * np.arange(96) / 96
fock_values = []
for m, z0 in [(0, 0.4 + 0.2j), (2, 1.1 + 0.6j), (5, -1.5 + 1.0j)]:
    zp = z0 + s[:, None] * np.exp(1j * phi)[None, :]
    projector = sum(orbital(k, z0) * np.conj(orbital(k, zp))
                    for k in range(90))
    # the area element s ds dphi cancels the Coulomb factor 1/s
    angular = (projector * orbital(m, zp)).sum(axis=1) * 2 * np.pi / 96
    ratio = -(ws @ angular) / orbital(m, z0)
    assert abs(ratio + ideal) < 1e-8
    fock_values.append(ratio.real)

# --- two-body integrals of a large droplet by momentum quadrature
# now[k] is the size of the plane-wave element between orbitals n and n+k,
# built upward in n with the normalised Laguerre recurrence
size = 300
q, wq = nodes(0, 9, 320)
x = q**2 / 2
k = np.arange(size)[:, None]
now = np.exp(-x + 0.5 * (k * np.log(x) - gammaln(k + 1)))
before = np.zeros_like(now)
X, C = np.zeros((size, size)), np.zeros((size, size))
diagonal = []
for n in range(size):
    after = (((2 * n + 1 + k - x) * now - np.sqrt(n * (n + k)) * before)
             / np.sqrt((n + 1) * (n + k + 1)))
    X[n, n:] = X[n:, n] = (now**2 @ wq)[:size - n]
    C[n, n:] = C[n:, n] = ((now * after) @ wq)[:size - n]
    diagonal.append(now[0])
    before, now = now, after
diagonal = np.array(diagonal)
D = (diagonal * wq) @ diagonal.T
C = C[:-1, :-1]

# --- the same integrals from the relative-angular-momentum decomposition
rel = np.arange(20)
pseudo = 0.5 * np.exp(gammaln(rel + 0.5) - gammaln(rel + 1))
r, wr = nodes(0, 24, 300)
for m in (0, 1, 4):
    weight = r**(2 * m) * np.exp(-r**2 / 4)
    assert abs((wr @ weight) / (wr @ (weight * r)) - pseudo[m]) < 1e-10

blocks = []
for total in range(20):
    n = np.arange(total)
    hop = -0.5 * np.sqrt((n + 1) * (total - n))
    relative = (np.eye(total + 1) * total / 2
                + np.diag(hop, 1) + np.diag(hop, -1))
    _, vec = np.linalg.eigh(relative)
    blocks.append((vec * pseudo[:total + 1]) @ vec.T)


def coulomb(a, b, c, d):
    """<a b|V|c d>, particle 1 in a and c, particle 2 in b and d."""
    return blocks[a + b][a, c] if a + b == c + d else 0.0


for a in range(9):
    for b in range(9):
        assert abs(D[a, b] - coulomb(a, b, a, b)) < 1e-9
        assert abs(X[a, b] - coulomb(a, b, b, a)) < 1e-9
        assert abs(C[a, b] - coulomb(b + 1, a, a + 1, b)) < 1e-9

# direct integral checked through Fourier transforms of the ring densities
q, wq = nodes(0, 10, 200)
r, wr = nodes(0, 14, 200)
bessel = j0(np.outer(q, r))
ring = [bessel @ (wr * 2 * np.pi * r * orbital(m, r)**2) for m in (2, 3)]
assert abs(wq @ (ring[0] * ring[1]) - D[2, 3]) < 1e-8

# exchange summed over all occupied orbitals
for m in (0, 3, 8):
    assert abs(X[m].sum() - ideal) < 1e-8
partial_sums = [X[0, :count].sum() for count in (1, 5, 20)]


# --- texture determinant: energy and gradient with respect to its angles
def texture(angles, zeeman, count, background):
    t = np.zeros(count - 1)
    t[:len(angles)] = angles
    up, down = np.zeros(count), np.zeros(count)
    up[1:], down[:-1] = np.cos(t)**2, np.sin(t)**2
    coherence = 0.5 * np.sin(2 * t)
    net = up + down - background
    pot = D[:count, :count] @ net
    x_up, x_down = X[:count, :count] @ up, X[:count, :count] @ down
    c_coh = C[:count - 1, :count - 1] @ coherence
    energy = (0.5 * net @ pot - 0.5 * (up @ x_up + down @ x_down)
              - coherence @ c_coh + zeeman * down.sum())
    slope = (np.sin(2 * t) * ((pot - x_down + zeeman)[:-1]
                              - (pot - x_up)[1:])
             - 2 * np.cos(2 * t) * c_coh)
    return energy, slope[:len(angles)]


# --- full Fock space of four orbitals and two spins
n_orb = 4
lower = sparse.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
parity = sparse.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
destroy = []
for j in range(2 * n_orb):
    op = sparse.identity(1, format="csr")
    for i in range(2 * n_orb):
        factor = parity if i < j else lower if i == j else sparse.identity(2)
        op = sparse.kron(op, factor, format="csr")
    destroy.append(op)
create = [op.T.tocsr() for op in destroy]
ham = sparse.csr_matrix((4**n_orb, 4**n_orb))
for a in range(n_orb):
    for b in range(n_orb):
        for c in range(n_orb):
            d = a + b - c
            if not 0 <= d < n_orb:
                continue
            for s1 in (0, n_orb):
                for s2 in (0, n_orb):
                    ham = ham + 0.5 * coulomb(a, b, c, d) * (
                        create[a + s1] @ create[b + s2]
                        @ destroy[d + s2] @ destroy[c + s1])
vacuum = np.zeros(4**n_orb)
vacuum[0] = 1.0
filled = vacuum
for m in range(n_orb):
    filled = create[m] @ filled


def eigen_energy(state):
    state = state / np.linalg.norm(state)
    energy = state @ (ham @ state)
    assert np.linalg.norm(ham @ state - energy * state) < 1e-10
    return energy


e_filled = eigen_energy(filled)
for m in range(n_orb):
    second_difference = (eigen_energy(create[m + n_orb] @ filled)
                         + eigen_energy(destroy[m] @ filled) - 2 * e_filled)
    assert abs(second_difference - X[m, :n_orb].sum()) < 1e-8
uniform_flip = sum(create[m + n_orb] @ (destroy[m] @ filled)
                   for m in range(n_orb))
flip_cost = eigen_energy(uniform_flip) - e_filled
assert abs(flip_cost) < 1e-10

trial = np.array([0.9, 0.5, 0.2])
state = vacuum
for m in range(n_orb - 1):
    state = (np.sin(trial[m]) * (create[m + n_orb] @ state)
             + np.cos(trial[m]) * (create[m + 1] @ state))
assert abs(state @ (ham @ state)
           - texture(trial, 0.0, n_orb, np.zeros(n_orb))[0]) < 1e-8

# --- GaAs example, rough typical inputs
field, eps_r, mass, g_abs = 10.0, 13.0, 0.067, 0.44
depth_nm, gate_nm, lifetime_ps, temperature = 10.0, 100.0, 2.0, 1.0
meV = 1e-3 * const.e
length = np.sqrt(const.hbar / (const.e * field))
length_nm = length * 1e9
density_cm2 = 1e-4 / (2 * np.pi * length**2)
e_c = const.e**2 / (4 * np.pi * const.epsilon_0 * eps_r * length) / meV
cyclotron = const.hbar * const.e * field / (mass * const.m_e) / meV
mu_b = const.physical_constants["Bohr magneton"][0]
zeeman = g_abs * mu_b * field / meV
exchange = ideal * e_c
gap = exchange + zeeman
gap_kelvin = gap * meV / const.k
z_ratio, mixing = zeeman / e_c, e_c / cyclotron

# --- finite thickness: Fang-Howard density b^3 z^2 exp(-b z)/2
b = 3 * length_nm / depth_nm


def thickness_factor(x):
    return (8 + 9 * x + 3 * x**2) / (8 * (1 + x)**3)


def profile(z):
    return 0.5 * z**2 * np.exp(-z)


numeric = 2 * dblquad(lambda y, z: profile(z) * profile(y)
                      * np.exp(-0.7 * (z - y)), 0, 45, 0, lambda z: z)[0]
assert abs(numeric - thickness_factor(0.7)) < 1e-6
q, wq = nodes(0, 9, 300)
gauss = np.exp(-q**2 / 2)
form = thickness_factor(q / b)
thick = wq @ (gauss * form)


# --- static response of the filled level to higher Landau levels
def level_sum(wave):
    x = np.atleast_1d(wave)**2 / 2
    n = np.arange(1, 200)[:, None]
    return (np.exp(-x + n * np.log(x) - gammaln(n + 1)) / n).sum(axis=0)


basis = 60
hop = np.sqrt(np.arange(1, basis) / 2)
pos, vec = np.linalg.eigh(np.diag(hop, 1) + np.diag(hop, -1))
strength, wave = 0.01, 1.3
shifts = []
for phase in 2 * np.pi * np.arange(8) / 8:
    ripple = (vec * np.cos(wave * pos + phase)) @ vec.T
    level = np.diag(np.arange(basis, dtype=float)) + strength * ripple
    shifts.append(np.linalg.eigvalsh(level)[0])
response = -2 * np.mean(shifts) / strength**2
assert abs(response / level_sum(wave)[0] - 1) < 1e-3
polar = 2 * mixing * level_sum(q) / q
screened = wq @ (gauss / (1 + polar))
screened_thick = wq @ (gauss * form / (1 + polar * form))
assert screened_thick < min(screened, thick) < ideal

# --- gate image charges, real space against momentum space
d = gate_nm / length_nm
s, ws = nodes(0, 12, 200)
gate_loss = ws @ (s * np.exp(-s**2 / 2) / np.sqrt(s**2 + 4 * d**2))
assert abs(gate_loss - wq @ (gauss * np.exp(-2 * q * d))) < 1e-8

# --- spin texture bound to the hole, several basis sizes
ones = np.ones(size)
filled_energy = -0.5 * X.sum()
bare_hole = texture(np.zeros(1), 0.0, size, ones)[0] - filled_energy
assert abs(bare_hole - ideal) < 1e-8


def texture_gain(zeeman_ratio, count):
    """Lowest determinant from two starting widths; gain and flipped spins."""
    runs = [minimize(texture, np.exp(-np.arange(count) / width),
                     args=(zeeman_ratio, size, ones), jac=True,
                     method="L-BFGS-B",
                     options={"maxiter": 5000, "maxfun": 10000,
                              "ftol": 1e-15, "gtol": 1e-7})
            for width in (4, 12)]
    best = min(runs, key=lambda run: run.fun)
    slope = texture(best.x, zeeman_ratio, size, ones)[1]
    assert np.max(abs(slope)) < 1e-4
    return bare_hole + filled_energy - best.fun, np.sum(np.sin(best.x)**2)


gain_short, _ = texture_gain(z_ratio, 40)
gain_small, _ = texture_gain(z_ratio, 140)
gain, flips = texture_gain(z_ratio, 200)
gain_strong, _ = texture_gain(0.2, 200)
assert gain > 1e-3 and abs(gain - gain_small) < 1e-3
assert abs(gain_strong) < 1e-4
textured_gap = gap - 2 * gain * e_c

print("MODEL (energies in E_C, lengths in l)")
print(f"sqrt(pi/2) = {ideal:.6f} E_C")
for m, value in zip((0, 2, 5), fock_values):
    print(f"Fock eigenvalue, orbital m={m}: {value:.6f} E_C")
for count, value in zip((1, 5, 20), partial_sums):
    print(f"exchange of m=0 with first {count} orbitals: {value:.6f} E_C")
print(f"uniform spin flip, interaction cost: {abs(flip_cost):.1e} E_C")
print("GaAs LAYER, rough typical inputs")
print(f"field {field:.1f} T, temperature {temperature:.1f} K")
print(f"relative permittivity {eps_r:.1f}, mass {mass:.3f} m_e")
print(f"|g| {g_abs:.2f}, mean depth {depth_nm:.1f} nm")
print(f"gate distance {gate_nm:.0f} nm, lifetime {lifetime_ps:.1f} ps")
print("GaAs LAYER, ideal results")
print(f"magnetic length {length_nm:.3f} nm")
print(f"density at filling one {density_cm2:.3e} cm^-2")
print(f"Coulomb energy E_C {e_c:.3f} meV")
print(f"cyclotron energy {cyclotron:.3f} meV")
print(f"Zeeman energy {zeeman:.4f} meV")
print(f"exchange contribution {exchange:.3f} meV")
print(f"exchange contribution {exchange * meV / const.k:.1f} K")
print(f"total single-particle spin gap {gap:.3f} meV")
print(f"total single-particle spin gap {gap_kelvin:.1f} K")
print(f"effective g-factor {gap * meV / (mu_b * field):.2f}")
print("NEGLECTED EFFECTS")
print(f"E_C / cyclotron energy {mixing:.3f}")
print(f"Zeeman energy / E_C {z_ratio:.4f}")
print(f"exchange with thickness {thick * e_c:.3f} meV")
print(f"exchange with static screening {screened * e_c:.3f} meV")
print(f"exchange with both {screened_thick * e_c:.3f} meV")
print(f"exchange lost to gate images {gate_loss * e_c:.3f} meV")
print(f"texture gain per charge {gain * e_c:.3f} meV")
print(f"extra flipped spins in hole texture {flips:.2f}")
print(f"gain shift, 40 to 200 angles {(gain - gain_short) * e_c:.1e} meV")
print(f"gain shift, 140 to 200 angles {(gain - gain_small) * e_c:.1e} meV")
print(f"ideal-layer gap with textures {textured_gap:.3f} meV")
print(f"texture gain at Zeeman/E_C = 0.2: {abs(gain_strong):.1e} E_C")
broadening = const.hbar / (lifetime_ps * 1e-12) / meV
print(f"zero-field broadening hbar/lifetime {broadening:.3f} meV")
print(f"thermal energy kT {const.k * temperature / meV:.4f} meV")
print("all assertions hold")
```

Printed output:

```
MODEL (energies in E_C, lengths in l)
sqrt(pi/2) = 1.253314 E_C
Fock eigenvalue, orbital m=0: -1.253314 E_C
Fock eigenvalue, orbital m=2: -1.253314 E_C
Fock eigenvalue, orbital m=5: -1.253314 E_C
exchange of m=0 with first 1 orbitals: 0.886227 E_C
exchange of m=0 with first 5 orbitals: 1.240631 E_C
exchange of m=0 with first 20 orbitals: 1.253314 E_C
uniform spin flip, interaction cost: 0.0e+00 E_C
GaAs LAYER, rough typical inputs
field 10.0 T, temperature 1.0 K
relative permittivity 13.0, mass 0.067 m_e
|g| 0.44, mean depth 10.0 nm
gate distance 100 nm, lifetime 2.0 ps
GaAs LAYER, ideal results
magnetic length 8.113 nm
density at filling one 2.418e+11 cm^-2
Coulomb energy E_C 13.653 meV
cyclotron energy 17.279 meV
Zeeman energy 0.2547 meV
exchange contribution 17.111 meV
exchange contribution 198.6 K
total single-particle spin gap 17.366 meV
total single-particle spin gap 201.5 K
effective g-factor 30.00
NEGLECTED EFFECTS
E_C / cyclotron energy 0.790
Zeeman energy / E_C 0.0187
exchange with thickness 11.144 meV
exchange with static screening 12.730 meV
exchange with both 9.316 meV
exchange lost to gate images 0.553 meV
texture gain per charge 0.551 meV
extra flipped spins in hole texture 2.99
gain shift, 40 to 200 angles 5.8e-02 meV
gain shift, 140 to 200 angles 1.0e-03 meV
ideal-layer gap with textures 16.264 meV
texture gain at Zeeman/E_C = 0.2: 0.0e+00 E_C
zero-field broadening hbar/lifetime 0.329 meV
thermal energy kT 0.0862 meV
all assertions hold
```
